Dear colleague,

The exponential law for the singlet–triplet gap of your elliptical dot treats the two electrons as a rigid dumbbell that exchanges its ends by turning. Here I let the dumbbell change its length, derive the first correction to the gap, and evaluate it for your orbital energies of 0.50 and 0.60 meV. The correction has two parts of opposite sign. The pair contracts as it turns, which raises the gap, and its length has a zero-point spread, which lowers it.

The model

Two electrons of isotropic in-plane mass m move in a plane, each in the potential ½m(ωx²x² + ωy²y²) with ωy > ωx. At distance r they repel with energy k/r, where k = e²/(4πε₀ε) in SI units and ε is a uniform dielectric constant. Both occupy the same valley state. The Hamiltonian contains no valley-changing term, no spin–orbit coupling, no magnetic field and no screening by gates.

The centre of mass then separates and contributes the same energy to the lowest singlet and the lowest triplet. The relative vector, of length r and at angle θ to the x axis, has the reduced mass m/2 and the potential energy

V = ¼mωx²r² + k/r + ¼mΩ²r² sin²θ,  with Ω = √(ωy² − ωx²).

This has two minima, at θ = 0 and θ = π, both at

r₀ = [2k/(mωx²)]^(1/3).

Thus r₀ is the full distance between the electrons. Exchanging them takes θ to θ + π. The spatial wave function ψ is even under this operation for the singlet and odd for the triplet, and I define the gap as J = E_T − E_S.

I measure lengths by ρ = r/r₀, write all Hamiltonians in units of ħωx, and introduce

δ = Ω/ωx,  Λ = mr₀²ωx/(2ħ).

The first measures the ellipticity. The second is the square of r₀ in units of the oscillator length of the relative motion. For the function √ρ ψ, with energy counted from the minima of V, the Hamiltonian is

H = H_r + K/ρ² + ρ²W,  (1)

where

H_r = −(1/(2Λ)) ∂²/∂ρ² − 1/(8Λρ²) + Λ(ρ²/2 + 1/ρ − 3/2),
K = −(1/(2Λ)) ∂²/∂θ²,
W = ½Λδ² sin²θ.

Where rigidity enters

The assumption consists in putting ρ = 1 in the last two terms of (1). This freezes both the moment of inertia and the height of the barrier. The radial part H_r then adds the same constant to both levels, and the gap is that of the hindered rotor

H₀ = K + W.  (2)

I call this gap J_rot. The rotor has small oscillations of frequency δ, so its lowest levels lie about δ/2 above the bottom of a barrier of height Λδ²/2. For Λδ ≫ 1 the tunnelling exponent can therefore be taken at zero energy. Under the barrier the angular momentum is imaginary, iħκ, and K = −κ²/(2Λ). The condition K + W = 0 gives κ = Λδ sin θ, and the exponent for a half turn is

S = ∫ κ dθ (from 0 to π) = 2Λδ = mr₀²√(ωy² − ωx²)/ħ.  (3)

For the prefactor, note that the eigenvalue equation of (2) is Mathieu's equation with parameter q = (S/4)² and energy unit 1/(2Λ). At large q its two lowest characteristic values differ by 2⁵√(2/π) q^(3/4) exp(−4√q), which includes both senses of rotation. Hence J_rot tends at large S to

J_as = 4ħΩ √(2S/π) exp(−S).  (4)

This is the exponential collapse. It rests on two separate premises: rigidity, which led from (1) to (2), and large S, which led from (2) to (4). I shall measure the effect of the first against J_rot, so that the two are not mixed.

Letting the length vary

To order the terms I take δ → 0 with the barrier height Λδ²/2 held fixed. Then K and W are of order one along the tunnelling path, 1/Λ is of order δ², and S is large, of order 1/δ.

Put ρ = 1 + u. The radial potential becomes

Λ(ρ²/2 + 1/ρ − 3/2) = Λ(3u²/2 − u³ + …).

The quadratic term describes a stretching vibration of frequency √3, in units of ωx, whose ground state has the variance

σ² = ⟨u²⟩ = 1/(2√3 Λ).

So u is of order δ. The cubic term displaces the mean length. In a stationary state the mean force vanishes, which gives ⟨3u − 3u²⟩ = 0 and thus ⟨u⟩ = σ². The term −1/(8Λρ²) exerts a force smaller than these by a factor of order 1/Λ and does not enter at this order.

The angular terms of (1) expand as

K/ρ² + ρ²W = H₀ + 2u(W − K) + u²(3·K + W) + ….

They produce two corrections of order δ². The first is their average over the radial ground state,

2σ²(W − K) + σ²(3·K + W) = σ²(K + 3·W).

The zero-point motion thus multiplies the rotational energy by 1 + σ² and the barrier by 1 + 3σ². The barrier gains more, and tunnelling is hindered.

The second comes from the term 2u(W − K) in second-order perturbation theory. It connects the radial ground state to the first excited one with the matrix element 2σ(W − K). The energy denominator is √3 plus a difference of rotor energies. That difference is of order δ, because the angle moves at a rate of order δ both in the wells and under the barrier, where its speed is κ/Λ = δ sin θ. To leading order the denominator is therefore √3, and the shift is

−4σ²(W − K)²/√3 = −(2/(3Λ))(W − K)².

Together, the two give the first correction to the rigid rotor:

H₁ = σ²(K + 3·W) − (2/(3Λ))(W − K)².  (5)

The second term is also the minimum over u of 3Λu²/2 + 2u(W − K), reached at u = −2(W − K)/(3Λ). It is the energy gained when the length adjusts to the angular motion. On the tunnelling path K = −W, so that

u = −(2/3)δ² sin²θ.  (6)

The pair is shortest when it lies across the dot. Half of this contraction comes from W, since the confinement along y is stiffer. The other half comes from K: with imaginary angular momentum the centrifugal force points inward. Letting the length relax in the static potential alone would miss half of the contraction and three quarters of the energy gain.

The corrected exponent

The zero-energy condition is now K + W + H₁ = 0. To first order it changes κ by ΛH₁/κ = H₁/(δ sin θ), with H₁ evaluated on the old path. There

H₁ = σ²Λδ² sin²θ − (2/3)Λδ⁴ sin⁴θ.

The integrals of sin θ and sin³θ from 0 to π are 2 and 4/3, and σ²Λ = 1/(2√3). The exponent therefore becomes

S′ = S + δ/√3 − (8/9)Λδ³ = S + δ/√3 − (4/9)Sδ².  (7)

Since H₁ is of relative order δ², it changes the factor in front of the exponential by a relative amount of order δ². In the exponent the same relative change is multiplied by S and is of order δ. The exponent thus carries the leading correction:

ln(J/J_rot) = (4/9)Sδ² − δ/√3 + O(δ²).  (8)

The first term is the contraction and the second the zero-point spread. They cancel when Λδ² = 3√3/8, that is, at a barrier height of 0.325 ħωx. Within this expansion the rigid rotor underestimates the gap for a higher barrier and overestimates it for a lower one.

While δ remains small and S large, equation (7) also shows how the exponent changes if ωy is raised at fixed ωx, which leaves r₀ and Λ unchanged. It can be written as S′ = 2Λ(1 + σ²)δ − (8/9)Λδ³. The zero-point term is linear in δ, like S itself, so it has the same effect on the exponent as a larger r₀. The contraction is cubic in δ and bends the exponent below a straight line, which slows the collapse.

We can also evaluate (5) without taking S large. Ordinary first-order perturbation theory gives

ln(J/J_rot) ≈ ħωx (⟨H₁⟩_T − ⟨H₁⟩_S)/J_rot,  (9)

where the averages are taken in the lowest odd and the lowest even eigenstate of H₀. Equation (8) is the large-S form of (9).

The size in your dot

I take ħωx = 0.50 meV, ħωy = 0.60 meV and an assumed mass of 0.2 electron masses. For ε I use 11.7, the compiled static value for silicon (Ioffe Institute, 300 K), and treat it as independent of temperature and uniform through the Si/SiGe stack. The numbers that follow belong to this model. Its parameters are

r₀ = 72.1 nm,  δ = 0.663,  Λ = 3.41,  S = 4.53.

The barrier is 0.375 meV high, above the value of 0.162 meV at which the two terms of (8) cancel. The angular quantum ħΩ is 0.332 meV, and the stretching quantum √3ħωx is 0.866 meV. The zero-point spread of the length is σr₀ = 21.0 nm, and the contraction (6) at the top of the barrier is 21.2 nm.

In (8) the contraction contributes 0.885 and the zero-point spread subtracts 0.383. The net value is 0.502, which would multiply the gap by 1.65.

For (9) I diagonalised H₀ in the functions cos ℓθ, using the eight lowest even ℓ for the singlet and the eight lowest odd ℓ for the triplet. These have the symmetry of the sum and the difference of the ground states of the two wells. The contraction now contributes 0.448 and the zero-point spread subtracts 0.144. Both keep their signs, but at this S both are smaller than their large-S forms. The net value is 0.305, a factor of 1.36.

To find what the first correction leaves out, I also diagonalised (1) itself. I used a radial grid with sinc interpolation, of spacing 0.1 out to ρ = 2.60, and four angular functions for each symmetry. This gives J = 0.0240 meV, or ln(J/J_rot) = 0.25. A second grid, of spacing 0.125 and with five angular functions, gives 0.0240 meV. The gaps compare as follows:

Rigid pair, large-S formula (4): 0.0243 meV
Rigid pair, rotor (2) diagonalised: 0.0187 meV
Rotor gap corrected by (8): 0.0309 meV
Rotor gap corrected by (9): 0.0254 meV
Flexible pair, (1) diagonalised: 0.0240 meV

At your parameters (8) has the right sign but overstates the correction. The gap from (9) lies closer to that of the flexible pair than either J_rot or the gap from (8).

As a check of the expansion nearer to its limit, I repeated the calculation for the assumed values δ = 0.2 and Λ = 37, for which S = 14.8. There (8) gives ln(J/J_rot) = 0.148, (9) gives 0.136, and the diagonalisation of (1) gives 0.131. The relative error of (8) is smaller there than at your parameters.

For the model of your dot, then, freeing the length raises the gap above that of the rigid rotor by 28 percent, against 36 percent from the first correction (9). The large-S formula (4) also lies above J_rot, by 30 percent, although it contains no stretching at all. The errors of its two premises have opposite signs here, so agreement between (4) and a gap you measure at these orbital energies would not show that the pair is rigid.

Yours, with best regards.